## The Wiener–Khinchin theorem

**Student:** A thermally driven cantilever never comes to rest, so its displacement need not have a Fourier integral. What is its spectrum supposed to be?

**Lecturer:** A limit over finite records. Let $x(t)$ be real, with zero mean and finite variance, and wide-sense stationary: the ensemble average $C(t)=\langle x(s)x(s+t)\rangle$ does not depend on $s$. Shifting $s$ shows that $C$ is even, and the Cauchy–Schwarz inequality gives $|C(t)|\le C(0)$. With $\omega=2\pi f$ throughout, define for a record of length $T$

$$X_T(f)=\int_0^T x(t)e^{-i\omega t}\,dt,\qquad S_T(f)=\frac{2}{T}\left\langle|X_T(f)|^2\right\rangle,\qquad S(f)=\lim_{T\to\infty}S_T(f).$$

Since $x$ is real, $S_T$ is even in $f$. The factor 2 folds the negative frequencies onto $f\ge0$, making the density one-sided. If $C$ is continuous and absolutely integrable, the theorem states that the limit exists and

$$S(f)=4\int_0^\infty C(t)\cos(2\pi ft)\,dt,\tag{1}$$

$$C(0)=\int_0^\infty S(f)\,df.\tag{2}$$

## First route: counting pairs of times

**Student:** The square of $X_T$ contains two time integrals. Why divide by $T$ and not by $T^2$?

**Lecturer:** Write the square out and average under the integrals, which Fubini's theorem permits for a finite record and finite variance:

$$\left\langle|X_T|^2\right\rangle=\int_0^T\!\!\int_0^T C(t_1-t_2)\,e^{-i\omega(t_1-t_2)}\,dt_1\,dt_2.$$

The integrand depends on the lag $t=t_1-t_2$. At fixed lag, $t_2$ ranges over an interval of length $T-|t|$, so one integration supplies a single factor of order $T$. Because $C$ is even, the sine part cancels:

$$S_T(f)=\frac2T\int_{-T}^{T}(T-|t|)\,C(t)e^{-i\omega t}\,dt=4\int_0^T\left(1-\frac tT\right)C(t)\cos\omega t\,dt.\tag{3}$$

**Student:** You cannot just drop $t/T$. At the upper limit it equals one.

**Lecturer:** That is where integrability enters. Extend the integrand by zero beyond $T$. At each fixed $t$ it tends to $C(t)\cos\omega t$, and its modulus is bounded by the integrable function $|C(t)|$. Dominated convergence then gives (1).

**Student:** For (2) you want to invert the transform, but you have not shown that $S$ is integrable.

**Lecturer:** Then I shall insert a Gaussian cutoff with a time $\epsilon>0$. Multiply (1) by $e^{-2\pi^2\epsilon^2f^2}$ and integrate over frequency. The double integral converges absolutely, so the frequency integral can be done first:

$$\int_0^\infty S(f)\,e^{-2\pi^2\epsilon^2f^2}\,df=\int_{-\infty}^{\infty}C(t)\,\frac{e^{-t^2/2\epsilon^2}}{\sqrt{2\pi}\,\epsilon}\,dt.$$

As $\epsilon\to0$, the right side tends to $C(0)$, because $C$ is bounded and continuous and the Gaussian has unit area. On the left, $S\ge0$ as a limit of averaged squares, and the cutoff rises monotonically to one. Monotone convergence gives (2), and with it the integrability of $S$.

## Second route: response to a random force

**Student:** No force or equation of motion appeared. Can you get the result from the dynamics, without using (3)?

**Lecturer:** Yes, by calculating $S$ and $C$ separately from a linear response. Suppose

$$x(t)=\int_{-\infty}^{\infty}h(t-s)F(s)\,ds,$$

where the real impulse response $h(u)$ vanishes for $u<0$, is square integrable, and has finite $H=\int_0^\infty|h(u)|\,du$. Its transform is the susceptibility,

$$\chi(f)=\int_0^\infty h(u)e^{-i\omega u}\,du.$$

The force has zero mean and covariance $\langle F(s)F(s')\rangle=2D\,\delta(s-s')$, with constant $D$.

**Student:** If you now say that a delta correlation means a flat spectrum, you are using the theorem to prove itself.

**Lecturer:** I need no spectrum of the force. The covariance means that, for square-integrable functions $p$ and $q$,

$$\left\langle\int pF\,ds\int q^*F\,ds\right\rangle=2D\int p\,q^*\,ds.\tag{4}$$

Insert the response into $X_T$ and collect the contribution of the force at each time $s$:

$$X_T=\int_{-\infty}^\infty F(s)e^{-i\omega s}K_T(s)\,ds,\qquad K_T(s)=\int_{-s}^{T-s}h(u)e^{-i\omega u}\,du.$$

Rule (4) gives

$$S_T=\frac{4D}{T}\int_{-\infty}^\infty|K_T(s)|^2\,ds.$$

For $s>T$, causality makes $K_T$ zero. For $0<s<T$, put $v=T-s$. Then $K_T=\int_0^v h(u)e^{-i\omega u}\,du$, which tends to $\chi$ as $v$ grows. The mean of $|K_T|^2$ over $0<v<T$ therefore tends to $|\chi|^2$.

**Student:** You skipped $s<0$. The cantilever is still ringing from kicks it received before the record began.

**Lecturer:** Those kicks can be bounded. Use $|K_T|\le H$ for one factor and the integral of $|h|$ for the other. A given $u$ lies between $-s$ and $T-s$ for a set of negative $s$ of length $\min(u,T)$, so

$$\frac1T\int_{-\infty}^0|K_T|^2\,ds\le H\int_0^\infty|h(u)|\,\frac{\min(u,T)}{T}\,du.$$

The right side tends to zero by dominated convergence. Hence

$$S(f)=4D\,|\chi(f)|^2.\tag{5}$$

Now apply (4) to $x(s)$ and $x(s+t)$:

$$C(t)=2D\int_{-\infty}^\infty h(u)h(u+t)\,du.\tag{6}$$

The time $s$ has dropped out, so stationarity is a consequence here. The transform of $h(u+t)$ is $\chi e^{i\omega t}$, and Plancherel's theorem with (5) turns (6) into

$$C(t)=2D\int_{-\infty}^\infty|\chi|^2e^{i\omega t}\,df=\int_0^\infty S(f)\cos(2\pi ft)\,df.$$

Setting $t=0$ gives (2).

**Student:** So this time the variance comes first, and it is (1) that needs an inversion.

**Lecturer:** And its conditions hold. The function $S$ is integrable because $h$ is square integrable, and continuous because $h$ is integrable. Equation (6) gives $\int_{-\infty}^\infty|C|\,dt\le2DH^2$. The Fourier inversion theorem then yields $S=2\int_{-\infty}^\infty C(t)e^{-i\omega t}\,dt$, which is (1).

## From one relaxation time to a resonance

**Student:** Show me that the factors agree in a case I can integrate.

**Lecturer:** Take a massless spring of stiffness $k$ with drag coefficient $b$, so that $b\dot x+kx=F$. Its response is $h(u)=e^{-u/\tau}/b$, with $\tau=b/k$. Equation (6) gives $C=\sigma^2e^{-|t|/\tau}$ with variance $\sigma^2=D\tau/b^2$, and (1) gives the Lorentzian

$$S(f)=\frac{4\sigma^2\tau}{1+(2\pi f\tau)^2}.$$

Inserting $\chi=\tau/[b(1+i\omega\tau)]$ into (5) gives the same function. Define the noise bandwidth as the width of a rectangle of height $S(0)$ with the same area as the spectrum. By (2) it is $\sigma^2/S(0)=1/(4\tau)$.

**Student:** That spectrum peaks at zero frequency. A cantilever resonates.

**Lecturer:** Model it as one mode with effective mass $m$, stiffness $k=m\omega_0^2$, $\omega_0=2\pi f_0$, and viscous damping rate $0<\gamma<2\omega_0$:

$$m\ddot x+m\gamma\dot x+kx=F,\qquad h(u)=\frac{e^{-\gamma u/2}\sin\omega_1u}{m\omega_1},\qquad \omega_1^2=\omega_0^2-\frac{\gamma^2}{4}.$$

Equation (6) gives

$$C(t)=\sigma^2e^{-\gamma|t|/2}\left(\cos\omega_1t+\frac{\gamma}{2\omega_1}\sin\omega_1|t|\right),\qquad\sigma^2=\frac{D}{m\gamma k}.$$

In classical equilibrium at temperature $\Theta$, equipartition requires $k\sigma^2=k_B\Theta$, which fixes $D=m\gamma k_B\Theta$. Either (1), or (5) with $\chi=1/[m(\omega_0^2-\omega^2+i\gamma\omega)]$, then gives

$$S(f)=\frac{4k_B\Theta\,\gamma/m}{(\omega_0^2-\omega^2)^2+\gamma^2\omega^2}.$$

Put $\Delta=\omega-\omega_0$. The denominator is $\Delta^2(2\omega_0+\Delta)^2+\gamma^2(\omega_0+\Delta)^2$, which reduces to $\omega_0^2(4\Delta^2+\gamma^2)$ for $|\Delta|\ll\omega_0$. With the amplitude decay time $\tau_a=2/\gamma$,

$$S(f)\simeq\frac{2\sigma^2\tau_a}{1+(\Delta\tau_a)^2}.$$

**Student:** The numerator had a 4 before. You have lost half the noise.

**Lecturer:** For $\gamma\ll\omega_0$ this line has both flanks at positive frequency, whereas the line centred on zero had one. Half the height on twice the width carries the same variance. Referred to the height $S(f_0)=4\sigma^2/\gamma$ of the full spectrum, the noise bandwidth is

$$B=\frac{\sigma^2}{S(f_0)}=\frac{\gamma}{4}=\frac{1}{2\tau_a}=\frac{\pi f_0}{2Q},\qquad Q=\frac{\omega_0}{\gamma}.$$

For a model of a Si₃N₄ cantilever at 300 K, take the assumed parameters $k$ = 0.1 N/m, $f_0$ = 20 kHz and $Q$ = 100. The model has an rms displacement $\sigma$ = 204 pm, a decay time $\tau_a$ = 1.59 ms, a density $S(f_0)$ = 132 pm²/Hz and a bandwidth $B$ = 314 Hz.

## What each route assumes

**Student:** You used equilibrium just now. Does the theorem depend on it?

**Lecturer:** No. Equilibrium fixed the value of $D$ after both proofs were complete.

The first route assumes wide-sense stationarity and a continuous, absolutely integrable covariance. It uses no equation of motion and no Gaussian statistics.

The second assumes a linear, causal, time-invariant response that is integrable and square integrable, and a delta-correlated force of constant strength acting since the infinite past. The force need not be Gaussian. These premises imply those of the first route, since they make $C$ stationary, integrable and, as the transform of an integrable $S$, continuous. In return they supply $S$ and $C$ from the dynamics, through (5) and (6).

**Student:** Would stationarity not suffice by itself?

**Lecturer:** Take $x=A\cos(\omega_0t+\varphi)$ with fixed $A$ and a uniformly distributed phase. It is stationary, but $C=\tfrac12A^2\cos\omega_0t$ is not integrable. Equation (3) gives

$$S_T(f_0)=\frac{A^2}{2}\left(T+\frac{\sin^2\omega_0T}{\omega_0^2T}\right),$$

which diverges as $T\to\infty$. Stationarity therefore does not guarantee a finite density.

**Student:** At least let me drop the ensemble average when the record is long.

**Lecturer:** Both routes need it. For a Gaussian process, Isserlis' theorem gives

$$\left\langle|X_T|^4\right\rangle-\left\langle|X_T|^2\right\rangle^2=\left\langle|X_T|^2\right\rangle^2+\left|\left\langle X_T^2\right\rangle\right|^2.$$

The single-record quantity $2|X_T|^2/T$ thus has a standard deviation at least as large as its mean, for every $T$. Wherever $S(f)>0$, lengthening the record makes its mean converge to (1) while its scatter does not tend to zero.